Threshold modes of uniform and phase-shifted DFB lasers

## Part 1. The coupled waves and the uniform grating

**Q:** A distributed-feedback laser, DFB for short, can work without mirrors. In the kind I have in mind, the feedback comes from a weak periodic ripple of the refractive index along the guide. Such a ripple reflects most strongly at its Bragg frequency, so I expect the laser to start there. Is anything wrong with that?

**A:** Strong reflection is half of what an oscillator needs. The wave must also return in step with itself after a round trip, and the grating decides that phase as well. We have to solve for the field.

**Q:** Then say what is being solved, and what is assumed.

**A:** One transverse mode of the guide, with a scalar field E(z) and time factor exp(−iωt). In atomic units the speed of light c is the inverse fine-structure constant. The field obeys

E'' + k(z)² E = 0,  k(z) = n(z) ω/c − iα.

A wave exp(ikz) with k = β − iα is exp(iβz + αz), so positive α means growth to the right. Hence α is the net amplitude gain per length, and the power gain is 2α. I take α to be uniform along the guide and the same for all the modes compared. The index is

n(z) = n₀ + n₁ cos(2β₀z + φ),

with period Λ = π/β₀. The grating modulates the index and not the gain, which is what "index-coupled" means. I define

β = n₀ω/c,  δ = β − β₀,  κ = n₁ω/(2c) > 0.

The Bragg frequency is the one with δ = 0. A negative n₁ could be absorbed into φ, so κ > 0 is no restriction.

**Q:** How do you get from one second-order equation to coupled waves?

**A:** Since n₁ω/c = 2κ, we have k = β − iα + 2κ cos(2β₀z + φ). Its square is

k² = β² − 2iαβ + 4βκ cos(2β₀z + φ) + (terms in α², ακ and κ²).

The bracket is smaller than the terms kept by factors of order α/β or κ/β, and I drop it. Now write the field as two waves with slowly varying amplitudes,

E = A exp(iβ₀z) + B exp(−iβ₀z).

A travels to the right and B to the left. Two derivatives give

E'' = (A'' + 2iβ₀A' − β₀²A) exp(iβ₀z) + (B'' − 2iβ₀B' − β₀²B) exp(−iβ₀z).

The amplitudes change over lengths of order 1/κ, 1/α or 1/|δ|, all far longer than 1/β₀, so A'' and B'' are negligible beside 2β₀A' and 2β₀B'. The cosine mixes the two waves:

cos(2β₀z + φ) B exp(−iβ₀z) = ½ e^{iφ} B exp(iβ₀z) + ½ e^{−iφ} B exp(−3iβ₀z).

The first term moves in step with the right-going wave and feeds it along the whole length. The second oscillates as exp(−3iβ₀z), matches neither wave, and averages out. The product with A behaves likewise and leaves ½ e^{−iφ} A exp(−iβ₀z). Collecting the coefficients of exp(iβ₀z) and of exp(−iβ₀z) gives

2iβ₀A' + (β² − β₀² − 2iαβ) A + 2βκ e^{iφ} B = 0,

−2iβ₀B' + (β² − β₀² − 2iαβ) B + 2βκ e^{−iφ} A = 0.

Near the Bragg frequency β² − β₀² = (β + β₀)δ ≈ 2β₀δ, and elsewhere β may be replaced by β₀. Divide by 2β₀:

iA' + (δ − iα) A + κ e^{iφ} B = 0,

−iB' + (δ − iα) B + κ e^{−iφ} A = 0.

Multiply by i, and note that i(δ − iα) = α + iδ. With s = α + iδ,

A' = sA + iκ e^{iφ} B,  B' = −sB − iκ e^{−iφ} A.  (1)

These are the coupled-wave equations. From here on κ is treated as a constant, because ω changes very little between neighbouring modes.

**Q:** And the non-reflecting facets?

**A:** Let the grating run from z = −L/2 to z = L/2. Nothing enters from outside, and nothing that leaves is sent back:

A(−L/2) = 0,  B(L/2) = 0.  (2)

At threshold a field sustains itself at a real frequency with no input. So we look for pairs (α, δ) for which (1) and (2) have a non-zero solution. If pumping raises the uniform gain from a low value, the mode with the smallest α is reached first.

**Q:** Must α be positive? The index ripple stores energy, and I would like to see that it supplies none.

**A:** Put X = e^{iφ}A*B. From (1),

d|A|²/dz = 2 Re(A*A') = 2α|A|² + 2 Re(iκX) = 2α|A|² − 2κ Im X,

d|B|²/dz = 2 Re(B*B') = −2α|B|² + 2 Re(−iκX*) = −2α|B|² − 2κ Im X.

The coupling terms are equal, so they cancel in the difference:

d(|A|² − |B|²)/dz = 2α(|A|² + |B|²).

Integrating over the grating with (2) gives

|A(L/2)|² + |B(−L/2)|² = 2α ∫ (|A|² + |B|²) dz.

The left side is the power leaving through the two ends. If it were zero, both amplitudes would vanish at z = L/2, and a linear first-order system that starts from zero stays at zero. So for a real mode the left side is positive, and α > 0. The grating moves power between the waves, and the gain supplies what escapes.

**Q:** Now take a uniform grating, with φ constant. Does its value matter?

**A:** No. Replace B by e^{−iφ}B in (1); the phase disappears from both equations, and (2) is unchanged. I therefore set φ = 0. Measure distance inward from the right end, u = L/2 − z, so that d/du = −d/dz:

dA/du = −sA − iκB,  dB/du = sB + iκA.  (3)

Differentiate the first equation and insert both:

d²A/du² = −s(−sA − iκB) − iκ(sB + iκA) = (s² + κ²) A.

The terms with B cancel. B obeys the same second-order equation. Let γ² = s² + κ². At u = 0 we have B = 0, and we may scale the field so that A = 1. The first derivatives there are −s for A and iκ for B, hence

A = cosh γu − (s/γ) sinh γu,  B = (iκ/γ) sinh γu.  (4)

The remaining condition is A = 0 at u = L:

s = γ coth γL,  γ² = s² + κ².  (5)

The case γ = 0 needs a separate look. Then A = 1 − su, so s = 1/L, but this makes γ² = 1/L² + κ² positive, a contradiction. So γ ≠ 0. Also sinh γL ≠ 0, because sinh and cosh cannot vanish together. Each s that solves (5) has one field profile, given by (4).

**Q:** Put the Bragg frequency into (5), then.

**A:** With δ = 0, s = α is real and positive, and γ = √(α² + κ²) is larger than α. Since coth γL > 1,

γ coth γL > γ > α.

Equation (5) cannot hold. The uniform grating has no mode at the Bragg frequency, whatever the gain.

**Q:** So the place of strongest passive reflection is forbidden. What is allowed?

**A:** First a symmetry. A in (4) depends on γ through γ² alone, since cosh γu and (sinh γu)/γ are even in γ. With κ real, replacing s by s* turns A(L) into its complex conjugate. If one vanishes, so does the other. Modes therefore come in pairs α + iδ and α − iδ: the same gain, with opposite detunings. "Degenerate" here refers to the threshold gain. The two frequencies differ.

**Q:** That gives at least two modes at the lowest threshold. There might be four, if two pairs happened to coincide for some κL.

**A:** That has to be excluded. Write K = κL and w = γL. From (5), κ² = γ² − s² = γ²(1 − coth² w) = −γ²/sinh² w. Hence

sinh w = iσ w/K,  σ = +1 or −1.

Since 1/(iσ) = −iσ, the gain and detuning follow from

sL = w cosh w/sinh w = −iσK cosh w.

Split w = x + iy. With sinh w = sinh x cos y + i cosh x sin y, the real and imaginary parts of the condition are

sinh x cos y = −σy/K,  cosh x sin y = σx/K.  (6)

With cosh w = cosh x cos y + i sinh x sin y,

αL = σK sinh x sin y,  δL = −σK cosh x cos y.

Insert sin y and cos y from (6), using σ² = 1:

αL = x tanh x,  δL = y coth x.  (7)

The signs of γ and w are free, so take x ≥ 0. If x = 0, (6) gives sin y = 0 and then y = 0, which was excluded. So x > 0. If y = 0, the second part of (6) gives x = 0, so y is not zero either. By symmetry it is enough to treat y > 0, which means δ > 0.

**Q:** The gain depends on x alone. You now need to show that x differs from mode to mode.

**A:** By (6), sin y has the sign of σ and cos y has the opposite sign. So y lies in the second or fourth quadrant, and there is a whole number q = 1, 2, 3, … with

y = qπ − θ,  0 < θ < π/2.

Then |sin y| = sin θ and |cos y| = cos θ, and (6) becomes

K cosh x sin θ = x,  K sinh x cos θ = qπ − θ.  (8)

Conversely, a solution of (8) solves (6) with σ = +1 for odd q and σ = −1 for even q. The first part of (8) defines θ(x). The second then reads

G(x) = qπ,  where G(x) = K sinh x cos θ(x) + θ(x).

Differentiate sin θ = x/(K cosh x):

θ' cos θ = (1 − x tanh x)/(K cosh x).

By the first part of (8), K sinh x sin θ = x tanh x. Therefore

G' = K cosh x cos θ + (1 − K sinh x sin θ) θ'
  = K cosh x cos θ + (1 − x tanh x)²/(K cosh x cos θ).

The first term is positive and the second is never negative, so G rises steadily wherever 0 < θ < π/2.

**Q:** But θ(x) exists only if x/(K cosh x) does not exceed one. For a weak grating that must fail somewhere.

**A:** It does. The function x/cosh x rises from zero to a maximum M, reached where x tanh x = 1, and then falls back to zero.

If K > M, every x > 0 is allowed. G rises from 0 without limit and meets each value qπ once.

If K < M, a gap around the maximum is forbidden. Below the gap G rises from 0 to π/2, because θ = π/2 at the gap's edge. This is below π, so there is no mode in that piece. Above the gap G starts from π/2 and rises without limit, so it meets each qπ once.

If K = M, the gap shrinks to a single point at which G = π/2, and the count is the same.

So for every K > 0 there is one mode for each q and each sign of δ, and x grows with q. Since x tanh x grows with x, the thresholds are strictly ordered in q. The lowest belongs to q = 1, with exactly two modes, one on each side of the Bragg frequency.

**Q:** The argument passed through several substitutions. Has the counting been compared with anything that does not use them?

**A:** Yes. The operator in (1), with conditions (2), was diagonalized numerically for κL = 0.3, 1, 2 and 5. All modes with αL below 6 and |δL| below 12 were collected. Their number agreed with the formulas, and their values agreed to within about one part in a hundred thousand. For the lowest pair:

κL = 0.3: αL = 3.250, δL = ±2.163
κL = 1: αL = 1.755, δL = ±2.666
κL = 2: αL = 0.985, δL = ±3.380
κL = 5: αL = 0.302, δL = ±5.832

**Q:** What happens at the two extremes of coupling?

**A:** For strong coupling, sin θ ≤ M/K tends to zero. With q = 1 the second part of (8) then gives K sinh x → π, so x ≈ π/K, and (7) gives

αL ≈ π²/K²,  δ ≈ ±κ.

The detuning has a simple meaning. Without gain, γ² = κ² − δ², so waves decay into the grating for |δ| < κ and propagate for |δ| > κ. The strongly coupled laser places its two lowest modes near the edges of this stop band. At κL = 5 the limit gives αL = π²/25 = 0.39, against the computed 0.30, so it is still a rough guide there.

For weak coupling, square and add the two parts of (8):

x²/cosh² x + y²/sinh² x = K².

Because y > π/2, the left side is larger than (π/2)²/cosh² x, so cosh x > π/(2K). As K tends to zero, x and with it αL grow without limit. With no grating and no facets there is no feedback, and no finite gain reaches threshold.

## Part 2. The quarter-wave shift and a laser near 1550 nm

**Q:** Before you change the grating, remind me what carries over.

**A:** A and B are the amplitudes of the right-going and left-going waves. α is the amplitude gain, δ the detuning from the Bragg wavenumber β₀, s = α + iδ, κ the coupling, L the length, K = κL and γ² = s² + κ². The waves obey

A' = sA + iκ e^{iφ} B,  B' = −sB − iκ e^{−iφ} A,

with A(−L/2) = 0 and B(L/2) = 0, and every mode has α > 0. A uniform grating has no mode at δ = 0. Its lowest threshold belongs to two modes at opposite detunings. For φ = 0, starting at the right end with A = 1 and B = 0 and going inward by u, the fields are

A = cosh γu − (s/γ) sinh γu,  B = (iκ/γ) sinh γu.

**Q:** Now the shift. What is moved, and by how much?

**A:** Let φ = 0 for z < 0 and φ = Δ for z > 0. For Δ = π the right half of the ripple is

cos(2β₀z + π) = cos[2β₀(z + π/(2β₀))],

which is the old ripple displaced by π/(2β₀). This is half a grating period. The wavelength in the medium is 2π/β₀, so it is also a quarter of a wavelength.

**Q:** Do the amplitudes jump at the centre?

**A:** They do not. The coefficients in the equations jump but stay finite, so A and B are continuous. Define, with ℓ = L/2,

P = cosh γℓ − (s/γ) sinh γℓ,  Q = (κ/γ) sinh γℓ.

In the right half, removing the phase as before multiplies B by e^{−iΔ}. At the centre the right-hand solution is b times

A = P,  B = i e^{−iΔ} Q.

In the left half, start at z = −ℓ with A = 0 and B = 1. There A' = iκ and B' = −s, and both functions again obey the second-order equation with γ². At the centre the left-hand solution is a times

A = iQ,  B = P.

Continuity requires a·iQ = bP and aP = b·i e^{−iΔ}Q. Multiply the two sides crosswise, which is the condition for a and b not both to vanish:

P² = −e^{−iΔ} Q².  (9)

P and Q cannot both be zero, since the field would then vanish everywhere. So neither is zero in a mode.

**Q:** Can you read the missing Bragg mode of the uniform grating from this?

**A:** Yes. Divide by P². Seen from the centre, the left half reflects with ratio A/B = iQ/P, and the right half with B/A = i e^{−iΔ}Q/P. Condition (9) says that their product is one:

(iQ/P)(i e^{−iΔ}Q/P) = −e^{−iΔ} (Q/P)² = 1.

At δ = 0, P and Q are real. With Δ = 0 the product is negative: the two factors of i return the wave reversed in sign. Each half may reflect strongly, but the returning wave opposes itself. The shift Δ = π supplies the missing sign.

**Q:** A corrected sign permits a mode. It does not yet prove that there is one, or that there is just one at that frequency.

**A:** For Δ = π, (9) becomes P = ±Q. Multiply by γ/sinh γℓ, which is allowed because Q ≠ 0:

γ coth(γL/2) = s ± κ.  (10)

At δ = 0, s = α and γ = √(α² + κ²) > α. The lower sign fails, since α − κ < α < γ coth γℓ. For the upper sign define

f(α) = α + κ − γ coth γℓ.

As α → 0, f tends to κ(1 − coth κℓ), which is negative. As α → ∞, γ − α = κ²/(γ + α) tends to zero, and so does γ coth γℓ − γ = 2γ/(e^{2γℓ} − 1). Then f tends to κ, which is positive. So there is at least one root.

For uniqueness let t = γℓ. The derivative of γ coth γℓ with respect to γ is

h = coth t − t/sinh² t = (sinh t cosh t − t)/sinh² t.

It is positive because sinh 2t > 2t. It is below one because

sinh t cosh t − sinh² t = e^{−t} sinh t = (1 − e^{−2t})/2 < t.

Since dγ/dα = α/γ < 1, f' = 1 − hα/γ is positive. Hence f has one root, α₀, with f negative below it. There is exactly one mode at the Bragg frequency.

**Q:** How low is its threshold?

**A:** Square the upper sign of (10). The left side is γ² + γ²/sinh² γℓ, and the right side is α₀² + κ² + 2α₀κ = γ² + 2α₀κ. So

2α₀κ = γ²/sinh²(γL/2).

For strong coupling α₀ becomes small, γ ≈ κ and sinh²(K/2) ≈ e^K/4, which gives α₀L ≈ 2K e^{−K}. At K = 5 this is 0.067, and the full solution is 0.068. The fall is exponential, while the uniform laser's lowest threshold falls as 1/K².

**Q:** A detuned mode could still lie lower. The uniform grating has all its modes away from the Bragg frequency, and for the shifted one you have only looked at that frequency.

**A:** That is the main point to settle. In any mode (9) gives |P|² = |Q|², for every Δ. So follow the fields inward through the right half and watch

D = |A|² − |B|²,  N = |A|² + |B|².

The phase Δ drops out of both, so set it to zero there. D starts at one and must reach zero at u = ℓ. With X = A*B, the equations dA/du = −sA − iκB and dB/du = sB + iκA give

d|A|²/du = −2α|A|² + 2κ Im X,

d|B|²/du = 2α|B|² + 2κ Im X,

dX/du = (−s*A* + iκB*)B + A*(sB + iκA) = 2iδX + iκN.

The difference and sum of the first two are

dD/du = −2αN,  dN/du = −2αD + 4κ Im X.

Since X = 0 at u = 0, the third equation integrates to

X(u) = iκ ∫₀ᵘ exp[2iδ(u − v)] N(v) dv.

Its imaginary part contains the cosine. Also D = 1 − 2α∫₀ᵘ N dv. Therefore

dN/du = −2α + 4α² ∫₀ᵘ N dv + 4κ² ∫₀ᵘ cos[2δ(u − v)] N(v) dv.  (11)

Detuning enters through the cosine alone.

**Q:** And the cosine is at most one. But N itself depends on δ, so a direct comparison is not yet safe.

**A:** Compare two solutions with the same α: N₀ for zero detuning and N_δ for δ ≠ 0. Let I(u) = ∫₀ᵘ (N₀ − N_δ) dv. Subtract the two versions of (11), and write N₀ − cos(…)N_δ as (N₀ − N_δ) + [1 − cos(…)]N_δ:

I'' = 4(α² + κ²) I + g(u),

g(u) = 4κ² ∫₀ᵘ {1 − cos[2δ(u − v)]} N_δ(v) dv.

N_δ is positive, so g > 0 for u > 0. Both N start from one, so I(0) = I'(0) = 0. With Γ = 2√(α² + κ²) the solution is

I(u) = ∫₀ᵘ [sinh Γ(u − v)/Γ] g(v) dv > 0.

It follows that

D_δ(ℓ) − D₀(ℓ) = 2αI(ℓ) > 0.  (12)

At equal gain, detuning leaves the half-grating further from the condition D = 0.

**Q:** Further, provided that D₀ itself has not already passed below zero.

**A:** At δ = 0, P and Q are real and D₀(ℓ) = P² − Q². P is positive because γ > α and cosh exceeds sinh, and Q is positive too. So D₀(ℓ) has the sign of

P − Q = (sinh γℓ/γ)(γ coth γℓ − α − κ) = −(sinh γℓ/γ) f(α).

This is positive for α < α₀ and zero at α₀. By (12), D_δ(ℓ) > 0 for every δ ≠ 0 and every α up to and including α₀. No detuned mode can exist there. Every detuned mode has a threshold strictly above α₀, so the Bragg mode is alone at the bottom.

**Q:** You said that the phase Δ dropped out. Does the bound then hold for other shifts?

**A:** It does. At δ = 0, (9) with P and Q positive requires e^{−iΔ} = −1. For any other central jump, Δ = 0 included, all modes are detuned and lie above α₀. So at fixed κ, L and reflectionless ends, and for a jump at the centre, the quarter-wave shift gives the lowest threshold. The argument does not cover a jump placed elsewhere.

**Q:** Let me see numbers for a device.

**A:** Take rough typical values for an InGaAsP/InP laser: Bragg wavelength 1550 nm (photon energy 0.800 eV), effective index 3.2, group index 3.7 and κ = 50 cm⁻¹. The period is 1550/(2 × 3.2) = 242.19 nm, and the shift is half of that, 121.09 nm. With 1652 periods L = 400.1 µm, so κL = 2.0005. The index amplitude is n₁ = κλ/π = 2.47 × 10⁻³.

For the uniform grating αL = 0.9844 and δL = ±3.3801. The threshold power gain is

2α = 2 × 0.9844/0.040009 cm = 49.2 cm⁻¹.

The index depends on frequency, so a detuning is turned into a wavelength with the group index n_g: δ = n_g Δω/c, hence Δλ = −λ²δ/(2πn_g). This gives ±0.873 nm. The next pair needs 88.4 cm⁻¹.

For the shifted grating α₀L = 0.6969. As a check of (10), γL = √(0.6969² + 2.0005²) = 2.118, and 2.118 × coth(1.059) = 2.697, which equals 0.6969 + 2.0005. The threshold is 34.8 cm⁻¹. The nearest competitors are a pair at ±1.332 nm that needs 71.5 cm⁻¹, a margin of 36.6 cm⁻¹. A jump of π/2 instead of π gives a lowest threshold of 39.0 cm⁻¹.

**Q:** All of this rests on the approximations that led to the coupled-wave equations. How much did they cost?

**A:** The wave equation was also solved through all 1652 periods, with the ripple kept in full. The uniform pair then needs 49.18 and 49.26 cm⁻¹, and the shifted laser 34.84 cm⁻¹ at an offset of 0.0002 nm. The largest change of s is 0.03 cm⁻¹ for this grating, whose ripple starts at a crest at the left end; other starting phases give between 0.02 and 0.06 cm⁻¹, and a splitting of the pair between about 0.05 and 0.08 cm⁻¹. The exact degeneracy belongs to the coupled-wave equations with constant κ. In the full equation it is slightly lifted, partly because κ is proportional to ω and so differs a little between the two modes.

**Q:** And real devices?

**A:** The degeneracy also relies on facets that reflect nothing. With a residual power reflectance of 0.1 % at each end, and eight phases tried at each facet, the thresholds of the uniform pair differ by up to 6.0 cm⁻¹. Which mode wins then depends on where the facets cut the grating. Over the same phases the shifted laser keeps a margin of at least 30.9 cm⁻¹, and at fixed index its mode moves by at most 0.014 nm. Its threshold gain also varies with the facet phases, between about 32 and 38 cm⁻¹. With a linewidth factor of 3, the index change that goes with this raises the shift to about 0.05 nm. Uncoated cleaved facets reflect roughly 30 %, and these figures do not apply to them.

The gain is not flat either. If heating by 25 K leaves the gain peak 10 nm from the Bragg line, the two modes of the uniform pair see different gains. Take a parabola that falls to zero 60 nm from its peak, and an internal loss of 10 cm⁻¹. A peak of 59 cm⁻¹ would just cover threshold and loss for a mode at the peak; with the peak 10 nm away, about 61 cm⁻¹ is needed. For either value the two modes differ in gain by 0.6 cm⁻¹.

Above threshold the light depletes the gain unevenly. In the shifted laser the intensity averaged over the standing wave, |A|² + |B|², is 2.9 times larger at the centre than at the ends. I estimated the effect by keeping this profile fixed, lowering the local gain by 20 % of the relative excess intensity, and adding the accompanying index change with a linewidth factor of 3. The internal loss was 10 cm⁻¹. The threshold rises by about 2 cm⁻¹, and the margin falls by about 4 cm⁻¹. The local index change alone would move the line by 0.035 nm, the value listed below. The rise of the mean gain brings an index change of opposite sign through the same linewidth factor, and the two nearly cancel, leaving about 0.001 nm. All these inputs are rough, and stronger depletion would need a self-consistent calculation. The numerical output below lists the values.

Computed results

```
kappa*L | uniform alpha*L, +-delta*L | shifted alpha*L | its next mode alpha*L
  0.3 | 3.2501, 2.1630 | 3.1184 | 3.5354
  1.0 | 1.7548, 2.6663 | 1.5265 | 2.1691
  2.0 | 0.9847, 3.3797 | 0.6971 | 1.4298
  5.0 | 0.3019, 5.8322 | 0.0683 | 0.6258
Bragg wavelength 1550.0 nm, photon energy 0.7999 eV
effective index 3.2, group index 3.7
grating period 242.19 nm, number of periods 1652
length 400.09 um, kappa 50.0 1/cm, kappa*L 2.0005
index amplitude n1 2.467e-03
quarter-wave displacement 121.09 nm
uniform: alpha*L 0.9844, delta*L +-3.3801
uniform: threshold power gain 49.21 1/cm
uniform: offsets from Bragg +-0.873 nm
uniform: next pair threshold power gain 88.43 1/cm
shifted: alpha*L 0.6969, threshold power gain 34.84 1/cm
shifted: side-mode threshold power gain 71.46 1/cm
shifted: side-mode offsets +-1.332 nm
shifted: power-gain margin 36.62 1/cm
jump pi/2: lowest threshold power gain 38.97 1/cm
full wave equation, jump 0.000 rad: power gain 49.179 1/cm, offset -0.8733 nm
full wave equation, jump 0.000 rad: power gain 49.262 1/cm, offset +0.8730 nm
full wave equation, jump 3.142 rad: power gain 34.837 1/cm, offset +0.0002 nm
largest change of s from non-resonant terms 0.0277 1/cm
facet power reflectance assumed 1.0e-03
facets: largest splitting of the uniform pair, power gain 5.96 1/cm
facets: largest shift of the Bragg mode 0.0142 nm
facets: smallest margin of the shifted laser 30.94 1/cm
internal loss 10.0 1/cm, heating 25 K
drifts: gain peak 0.5 nm/K, Bragg line 0.1 nm/K
gain half-width 60 nm, gain peak detuned by 10.0 nm
gain tilt between the uniform pair 0.574 1/cm
intensity ratio centre to end 2.871
hole burning: saturation depth 0.2, linewidth factor 3.0
hole burning: main mode offset +0.0350 nm
hole burning: main mode power gain 37.17 1/cm
hole burning: remaining margin 32.46 1/cm
```
